# How far image forces cancel from the apparent tunnelling barrier height: verification in Python

```python
"""
Apparent tunnelling barrier phi_app = [(1/c) d ln I/dz]^2, c = 2 sqrt(2m)/hbar.
Result under test: if ln I = -c z sqrt(phi0 - alpha/z) with constant alpha, then
    phi_app = phi0 + alpha^2 / (4 z^2 (phi0 - alpha/z)),
so the 1/z lowering cancels at first order. For the complete classical image
potential alpha grows logarithmically and phi_app -> phi0 - e^2/(8 pi eps0 z).
Symbols: z gap between image planes (nm), phi0 work function (eV),
alpha lowering constant (eV nm), image_A = e^2/(16 pi eps0) (eV nm).
Energies in eV, lengths in nm.
"""
import numpy as np
import mpmath as mp
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import psi

# Rough typical values for aluminium electrodes, and chosen conditions
phi0 = 4.2
fermi = 12.0
temperature = 300.0
bias = 0.01
extra_length = 0.05
z_ref = 1.0

c = 2 * np.sqrt(2 * sc.m_e * sc.e) / sc.hbar * 1e-9
image_A = sc.e / (16 * np.pi * sc.epsilon_0) * 1e9
alpha = 4 * np.log(2) * image_A
kT = sc.k * temperature / sc.e
nodes, weights = np.polynomial.legendre.leggauss(200)


def integrate(func, low, high):
    x = low + (nodes + 1) * (high - low) / 2
    return np.sum(weights * func(x)) * (high - low) / 2


def apparent(log_current, z, rel_step=1e-3):
    """Apparent height from a central difference of ln I."""
    h = rel_step * z
    slope = (log_current(z + h) - log_current(z - h)) / (2 * h)
    return (slope / c) ** 2


def mean_barrier(z):
    return phi0 - alpha / z


def log_exponent(z):
    return -c * z * np.sqrt(mean_barrier(z))


def closed_form(z):
    return phi0 + alpha**2 / (4 * z**2 * mean_barrier(z))


# Constant alpha: closed form, power of the remainder, constant current factor
for z in (0.6, 1.0, 2.0, 5.0):
    assert abs(apparent(log_exponent, z) - closed_form(z)) < 1e-5
shift_20 = apparent(log_exponent, 20.0) - phi0
shift_40 = apparent(log_exponent, 40.0) - phi0
remainder_power = np.log(shift_40 / shift_20) / np.log(2)
assert abs(remainder_power + 2) < 0.03
assert abs(shift_40 * 40**2 / (alpha**2 / (4 * phi0)) - 1) < 0.02


def current_gain(z):
    return np.exp(log_exponent(z) + c * z * np.sqrt(phi0))


gain_limit = np.exp(c * alpha / (2 * np.sqrt(phi0)))
assert abs(current_gain(500.0) / gain_limit - 1) < 0.01

# Control: other powers of z do not cancel
power_control = {}
for p in (0.5, 2.0):
    def log_power(z, p=p):
        return -c * z * np.sqrt(phi0 - z**(-p))
    power_control[p] = (apparent(log_power, 200.0) - phi0) * 200.0**p
    assert abs(power_control[p] - (p - 1)) < 0.01


# Image potential between two grounded planes: V = -(image_A/z) f(x/z)
def image_shape(u):
    return -(2 * np.euler_gamma + psi(u) + psi(1 - u))


for u in (0.2, 0.35, 0.5):
    # Induced potential at the charge from the Fourier solution of Poisson's equation
    fourier = quad(lambda q: 2 * np.sinh(q * u) * np.sinh(q * (1 - u))
                   / np.sinh(q) - 1, 0, 100, limit=400)[0]
    assert abs(image_shape(u) + 2 * fourier) < 1e-6


def full_image(z):
    """WKB action / (z sqrt(phi0)), and its z-derivative / sqrt(phi0)."""
    eps = image_A / (phi0 * z)
    turn = brentq(lambda u: eps * image_shape(u) - 1, eps / 2, 0.5,
                  xtol=1e-16, rtol=1e-15)
    t_max = np.sqrt(0.5 - turn)
    t = (nodes + 1) * t_max / 2
    du = weights * t_max * t
    y = eps * image_shape(turn + t**2)
    action = 2 * np.sum(du * np.sqrt(1 - y))
    slope = 2 * np.sum(du * (1 - y / 2) / np.sqrt(1 - y))
    return action, slope


def full_effective(z):
    return phi0 * full_image(z)[0] ** 2


def full_apparent(z):
    return phi0 * full_image(z)[1] ** 2


def full_alpha(z):
    return z * (phi0 - full_effective(z))


def full_alpha_slope(z):
    h = 1e-3 * z
    return (full_alpha(z + h) - full_alpha(z - h)) / (2 * h)


# General identity for a varying alpha
for z in (0.8, 1.0, 3.0):
    da = full_alpha_slope(z)
    identity = phi0 - da + (full_alpha(z) / z - da)**2 / (4 * full_effective(z))
    assert abs(identity - full_apparent(z)) < 1e-4

# Large-gap limit of the complete image potential
eps_far = 1e-4
z_far = image_A / (phi0 * eps_far)
log_bracket = np.log(4 / eps_far) + 1 - np.euler_gamma
assert abs((1 - full_image(z_far)[0]) / (eps_far * log_bracket) - 1) < 0.01
far_ratio = (phi0 - full_apparent(z_far)) * z_far / (2 * image_A)
assert abs(far_ratio - 1) < 0.02


# Exact one-dimensional transmission at the Fermi energy
def log_T_rectangle(z, height):
    kappa = mp.mpf(c) / 2 * mp.sqrt(height)
    k = mp.mpf(c) / 2 * mp.sqrt(fermi)
    ratio = (k**2 + kappa**2) * mp.sinh(kappa * z) / (2 * k * kappa)
    return -mp.log(1 + ratio**2)


slices = 4000
slice_u = (np.arange(slices) + 0.5) / slices


def log_T_slices(z, heights):
    """Propagate psi and psi' through thin slices; heights above the Fermi level."""
    q = c / 2 * np.sqrt(np.asarray(heights) + 0j)
    dx = z / slices
    even = np.cosh(q * dx).real.tolist()
    odd = (np.sinh(q * dx) / q).real.tolist()
    bend = (np.sinh(q * dx) * q).real.tolist()
    k = c / 2 * np.sqrt(fermi)
    value, deriv = 1.0 + 0j, 1j * k
    for a, b, d in zip(even, odd, bend):
        value, deriv = a * value - b * deriv, a * deriv - d * value
    return -2 * np.log(abs((value + deriv / (1j * k)) / 2))


def log_T_image(z):
    heights = phi0 - image_A / z * image_shape(slice_u)
    return log_T_slices(z, np.maximum(heights, -fermi))


rect = log_T_slices(z_ref, np.full(slices, phi0))
assert abs(rect - float(log_T_rectangle(z_ref, phi0))) < 1e-6
quantum_full = apparent(log_T_image, z_ref, 0.02)
assert abs(quantum_full - full_apparent(z_ref)) < 0.1

# Prefactor contribution, also of order 1/z^2
mp.mp.dps = 50
kappa0 = c * np.sqrt(phi0) / 2
mismatch = (fermi - phi0) / (fermi + phi0)
prefactor_coeff = -mismatch * alpha / kappa0
exponent_coeff = alpha**2 / (4 * phi0)


def quantum_mean(z):
    h = mp.mpf(z) / 10**6

    def log_T(s):
        return log_T_rectangle(s, phi0 - alpha / s)
    slope = (log_T(z + h) - log_T(z - h)) / (2 * h)
    return float((slope / c) ** 2)


far_coeff = (quantum_mean(mp.mpf(200)) - phi0) * 200**2
assert abs(far_coeff - exponent_coeff - prefactor_coeff) < 0.02 * exponent_coeff
prefactor_shift = quantum_mean(mp.mpf(z_ref)) - closed_form(z_ref)


# Planar junction: sum over transverse energy at low bias
def log_planar(z, height):
    decay = c * z / (2 * np.sqrt(height))
    top = min(fermi, 40 / decay)
    total = integrate(lambda e: np.exp(-c * z * (np.sqrt(height + e)
                                                 - np.sqrt(height))), 0, top)
    return np.log(total) - c * z * np.sqrt(height)


def planar_pair(z):
    plain = apparent(lambda s: log_planar(s, phi0), z)
    image = apparent(lambda s: log_planar(s, mean_barrier(s)), z)
    return plain, image


planar_far = planar_pair(50.0)
assert abs((planar_far[1] - planar_far[0]) * 50.0) < 0.01 * alpha
planar_plain, planar_image = planar_pair(z_ref)


# Remaining neglected effects, each sized by itself
def log_thermal(z):
    return np.log(integrate(lambda e: np.exp(-c * z * np.sqrt(phi0 - e))
                            / (4 * kT * np.cosh(e / (2 * kT))**2), -0.6, 0.6))


def log_biased(z):
    return -c * z * integrate(lambda u: np.sqrt(phi0 - bias * u), 0, 1)


def log_longer(z):
    return -c * (z + 2 * extra_length) * np.sqrt(mean_barrier(z))


thermal_shift = apparent(log_thermal, z_ref) - phi0
bias_shift = apparent(log_biased, z_ref) - phi0
longer_shift = apparent(log_longer, z_ref) - closed_form(z_ref)
k_fermi = c / 2 * np.sqrt(fermi) * 1e9
density = k_fermi**3 / (3 * np.pi**2)
plasma = np.sqrt(density * sc.e**2 / (sc.epsilon_0 * sc.m_e))
kappa_mean = c / 2 * np.sqrt(mean_barrier(z_ref)) * 1e9
crossing_time = sc.m_e * z_ref * 1e-9 / (sc.hbar * kappa_mean)
response = plasma / np.sqrt(2) * crossing_time

path_part = c * np.sqrt(mean_barrier(z_ref))
rise_part = c * alpha / (2 * z_ref * np.sqrt(mean_barrier(z_ref)))

print(f"work function, rough Al value: {phi0:.1f} eV")
print(f"Fermi energy, rough Al value: {fermi:.1f} eV")
print(f"temperature: {temperature:.0f} K; bias: {bias:.3f} V")
print(f"decay constant c: {c:.3f} nm^-1 eV^-1/2")
print(f"image constant A: {image_A:.4f} eV nm")
print(f"alpha from midgap potential: {alpha:.4f} eV nm")
print(f"gap where midgap barrier vanishes: {alpha / phi0:.3f} nm")
print("Constant alpha: gap nm | mean barrier eV | phi_app eV | phi_app-phi0 eV")
for z in (0.6, 0.8, 1.0, 1.5, 2.0):
    app = apparent(log_exponent, z)
    print(f"  {z:.1f} | {mean_barrier(z):.3f} | {app:.3f} | {app - phi0:.4f}")
print("Complete image, WKB: gap nm | effective barrier eV | phi_app eV"
      " | phi_app-phi0 eV | -2A/z eV")
for z in (0.6, 0.8, 1.0, 1.5, 2.0):
    app = full_apparent(z)
    print(f"  {z:.1f} | {full_effective(z):.3f} | {app:.3f} | {app - phi0:.3f}"
          f" | {-2 * image_A / z:.3f}")
print(f"Details at gap: {z_ref:.1f} nm")
print(f"-dlnI/dz without image: {c * np.sqrt(phi0):.3f} nm^-1")
print(f"-dlnI/dz, longer-path part: {path_part:.3f} nm^-1")
print(f"-dlnI/dz, rising-barrier part: {rise_part:.3f} nm^-1")
print(f"-dlnI/dz, sum: {path_part + rise_part:.3f} nm^-1")
print(f"gain in exponential factor from constant-alpha lowering: {current_gain(z_ref):.2f}")
print(f"current gain, large-gap limit: {gain_limit:.2f}")
print(f"remainder/lowering, constant alpha: "
      f"{(closed_form(z_ref) - phi0) * z_ref / alpha:.4f}")
print(f"effective alpha, complete image: {full_alpha(z_ref):.3f} eV nm")
print(f"slope of effective alpha: {full_alpha_slope(z_ref):.3f} eV")
print(f"surviving fraction of lowering, complete image: "
      f"{(phi0 - full_apparent(z_ref)) / (phi0 - full_effective(z_ref)):.3f}")
print(f"large-gap power of z in current gain: {c * image_A / np.sqrt(phi0):.3f}")
print(f"phi_app, Schroedinger, complete image: {quantum_full:.3f} eV")
print(f"power of z in remainder, 20 to 40 nm: {remainder_power:.3f}")
print(f"control coefficient, lowering z^-0.5: {power_control[0.5]:.3f}")
print(f"control coefficient, lowering z^-2: {power_control[2.0]:.3f}")
print(f"1/z^2 coefficient from exponent: {exponent_coeff:.4f} eV nm^2")
print(f"1/z^2 coefficient from prefactor: {prefactor_coeff:.4f} eV nm^2")
print(f"Neglected: transmission prefactor shift: {prefactor_shift:.4f} eV")
print(f"Neglected: planar phi_app without image, exponential factor only: {planar_plain:.3f} eV")
print(f"Neglected: planar phi_app, constant alpha, exponential factor only: {planar_image:.3f} eV")
print(f"Neglected: thermal shift: {thermal_shift:.4f} eV")
print(f"Bias shift for electrons at the top of the bias window only: {bias_shift:.4f} eV")
print(f"field from bias: {bias / z_ref * 10:.2f} MV/cm")
print(f"Constant-alpha barrier only: shift if {extra_length:.2f} nm longer per side: "
      f"{longer_shift:.3f} eV")
print(f"free-electron plasmon energy: {sc.hbar * plasma / sc.e:.1f} eV")
print(f"barrier crossing time: {crossing_time * 1e15:.2f} fs")
print(f"surface-plasmon frequency times crossing time: {response:.1f}")
print("all tests passed")
```

Printed output:

```
work function, rough Al value: 4.2 eV
Fermi energy, rough Al value: 12.0 eV
temperature: 300 K; bias: 0.010 V
decay constant c: 10.246 nm^-1 eV^-1/2
image constant A: 0.3600 eV nm
alpha from midgap potential: 0.9981 eV nm
gap where midgap barrier vanishes: 0.238 nm
Constant alpha: gap nm | mean barrier eV | phi_app eV | phi_app-phi0 eV
  0.6 | 2.536 | 4.473 | 0.2727
  0.8 | 2.952 | 4.332 | 0.1318
  1.0 | 3.202 | 4.278 | 0.0778
  1.5 | 3.535 | 4.231 | 0.0313
  2.0 | 3.701 | 4.217 | 0.0168
Complete image, WKB: gap nm | effective barrier eV | phi_app eV | phi_app-phi0 eV | -2A/z eV
  0.6 | 0.923 | 3.059 | -1.141 | -1.200
  0.8 | 1.364 | 3.329 | -0.871 | -0.900
  1.0 | 1.701 | 3.497 | -0.703 | -0.720
  1.5 | 2.263 | 3.727 | -0.473 | -0.480
  2.0 | 2.608 | 3.844 | -0.356 | -0.360
Details at gap: 1.0 nm
-dlnI/dz without image: 20.999 nm^-1
-dlnI/dz, longer-path part: 18.335 nm^-1
-dlnI/dz, rising-barrier part: 2.858 nm^-1
-dlnI/dz, sum: 21.192 nm^-1
gain in exponential factor from constant-alpha lowering: 14.36
current gain, large-gap limit: 12.12
remainder/lowering, constant alpha: 0.0779
effective alpha, complete image: 2.499 eV nm
slope of effective alpha: 1.023 eV
surviving fraction of lowering, complete image: 0.281
large-gap power of z in current gain: 1.800
phi_app, Schroedinger, complete image: 3.494 eV
power of z in remainder, 20 to 40 nm: -2.009
control coefficient, lowering z^-0.5: -0.499
control coefficient, lowering z^-2: 1.000
1/z^2 coefficient from exponent: 0.0593 eV nm^2
1/z^2 coefficient from prefactor: -0.0458 eV nm^2
Neglected: transmission prefactor shift: -0.0725 eV
Neglected: planar phi_app without image, exponential factor only: 4.629 eV
Neglected: planar phi_app, constant alpha, exponential factor only: 4.650 eV
Neglected: thermal shift: -0.0057 eV
Bias shift for electrons at the top of the bias window only: -0.0050 eV
field from bias: 0.10 MV/cm
Constant-alpha barrier only: shift if 0.05 nm longer per side: 0.116 eV
free-electron plasmon energy: 16.1 eV
barrier crossing time: 0.94 fs
surface-plasmon frequency times crossing time: 16.3
all tests passed
```
